# Boron slowing down in silicon: reduced electronic stopping, crossover energy and path length

I want the energy at which a boron ion in silicon loses as much energy per unit path to electrons as to nuclei, and the path length it travels before it stops. The plan is to put the Lindhard–Scharff electronic stopping into reduced units, add a constant nuclear stopping, and integrate.

## Premises and conventions

The ion has atomic number $Z_1$, mass $M_1=A_1m_u$, kinetic energy $E=M_1v^2/2$ and speed $v$. The target atoms have $Z_2$, $M_2=A_2m_u$ and number density $N$, and they sit at random positions. Here $m_u$ is the atomic mass unit. I write $e^2$ for $q_e^2/(4\pi\varepsilon_0)$, with $q_e$ the elementary charge, and

$$\Sigma=Z_1^{2/3}+Z_2^{2/3},\qquad v_0=\frac{e^2}{\hbar},\qquad a_0=\frac{\hbar^2}{m_ee^2}.$$

I take the following as premises.

1. The ion slows down continuously. Its loss per unit path is $-dE/dR=N(S_n+S_e)$, where $S_n$ and $S_e$ are the nuclear and electronic stopping cross sections, both positive. $R$ is measured along the track.
2. For $v<Z_1^{2/3}v_0$ the electronic part is the Lindhard–Scharff expression
$$S_e=Z_1^{1/6}\,\frac{8\pi e^2a_0Z_1Z_2}{\Sigma^{3/2}}\,\frac{v}{v_0}.$$
3. The screening length is
$$a=\frac{C\,a_0}{\Sigma^{1/2}},\qquad C=\frac12\left(\frac{3\pi}{4}\right)^{2/3},$$
so $C$ = 0.8853.
4. In reduced units the nuclear stopping is a constant $s_0$ from the entry energy down to rest.

## Reduced units

I measure energy by the centre-of-mass energy $EM_2/(M_1+M_2)$ relative to the Coulomb energy $Z_1Z_2e^2/a$. I measure path by $N\pi a^2$ times the maximum fractional energy transfer in an elastic collision, $4M_1M_2/(M_1+M_2)^2$. This gives

$$\epsilon=\frac{E}{E_u},\quad E_u=\frac{Z_1Z_2e^2(M_1+M_2)}{aM_2},\qquad
\rho=\frac{R}{L_u},\quad L_u=\frac{(M_1+M_2)^2}{4\pi a^2NM_1M_2}.$$

A cross section $S$ then becomes the reduced stopping

$$s=\frac{L_u}{E_u}\,NS=\frac{M_1+M_2}{4\pi aZ_1Z_2e^2M_1}\,S .$$

The density has cancelled, because $L_u$ contains $1/N$.

## Electronic stopping becomes $k\sqrt{\epsilon}$

I insert premise 2. The factors $4\pi e^2Z_1Z_2$ cancel, which leaves

$$s_e=2Z_1^{1/6}\,\frac{a_0}{a}\,\frac{M_1+M_2}{M_1}\,\frac{1}{\Sigma^{3/2}}\,\frac{v}{v_0}
=\frac{2Z_1^{1/6}}{C}\,\frac{M_1+M_2}{M_1}\,\frac1\Sigma\,\frac{v}{v_0}.$$

The second form uses $a_0/a=\Sigma^{1/2}/C$.

Next I need the speed in terms of $\epsilon$. From $v^2=2\epsilon E_u/M_1$ and $e^2/a_0=m_ev_0^2$,

$$\frac{v^2}{v_0^2}=\frac{2m_e}{C}\,\frac{Z_1Z_2(M_1+M_2)}{M_1M_2}\,\Sigma^{1/2}\,\epsilon .$$

I take the square root and multiply. The powers of $\Sigma$ combine as $-1+\frac14=-\frac34$, and those of $Z_1$ as $\frac16+\frac12=\frac23$. The mass sum appears to the power $1+\frac12=\frac32$. Replacing $M_i$ by $A_im_u$ leaves one factor $m_u^{-1/2}$, so

$$s_e=k\sqrt\epsilon,\qquad
k=K\,\frac{Z_1^{2/3}Z_2^{1/2}(A_1+A_2)^{3/2}}{\Sigma^{3/4}A_1^{3/2}A_2^{1/2}},\qquad
K=\left(\frac2C\right)^{3/2}\left(\frac{m_e}{m_u}\right)^{1/2}.$$

The prefactor is $K$ = 0.07952. It contains no property of the ion or the target.

## Crossover energy

The two losses are equal when $k\sqrt{\epsilon_c}=s_0$. Hence

$$\epsilon_c=\left(\frac{s_0}{k}\right)^2,\qquad E_c=E_u\left(\frac{s_0}{k}\right)^2 .$$

Since $s_e$ grows with $\epsilon$ while $s_0$ stays fixed, electronic loss is the larger one above $E_c$ and nuclear loss the larger one below. The crossover does not depend on $N$. It scales as $s_0^2$, so a small relative change in $s_0$ produces twice that relative change in $E_c$.

## Closed path length

Premise 1 in reduced form is $-d\epsilon/d\rho=s_0+k\sqrt\epsilon$. The total path from entry at $\epsilon$ to rest is therefore

$$\rho(\epsilon)=\int_0^{\epsilon}\frac{d\epsilon'}{s_0+k\sqrt{\epsilon'}} .$$

I substitute $\epsilon'=u^2$, $d\epsilon'=2u\,du$, and split the integrand:

$$\frac{2u}{s_0+ku}=\frac2k\left(1-\frac{s_0}{s_0+ku}\right).$$

The first term integrates to $\sqrt\epsilon$. The second gives $(s_0/k)\ln(1+k\sqrt\epsilon/s_0)$. So

$$\boxed{\;\rho=\frac2k\left[\sqrt\epsilon-\frac{s_0}{k}\ln\!\left(1+\frac{k\sqrt\epsilon}{s_0}\right)\right]\;}$$

The crossover supplies the natural variable $x=k\sqrt\epsilon/s_0=\sqrt{E/E_c}$, which is also the ratio $s_e/s_0$. In terms of it,

$$\rho=\frac{2s_0}{k^2}\left[x-\ln(1+x)\right].$$

I check both ends of this function. For $x\to0$, $\ln(1+x)=x-x^2/2+\dots$, and $\rho\to s_0x^2/k^2=\epsilon/s_0$, which is the path with nuclear stopping alone. For $x\to\infty$ the logarithm grows more slowly than $x$, and $\rho\to2\sqrt\epsilon/k$, the path with electronic stopping alone. In the second case I treat $x$ as a mathematical variable; premise 2 still limits the physical speed.

## Where the energy goes

The energy passed directly from the ion to nuclei is $s_0$ per unit of $\rho$, so its total is $s_0\rho$. As a fraction of the entry energy $\epsilon=(s_0/k)^2x^2$ this is

$$F_n=\frac{s_0\rho}{\epsilon}=\frac{2\left[x-\ln(1+x)\right]}{x^2}.$$

The same fraction can be written as $F_n=\int_0^1dy/(1+x\sqrt y)$, with $y$ the ion's current energy divided by its entry energy. The integrand falls as $x$ rises for every $y>0$, so $F_n$ decreases with entry energy.

## Numbers for boron in silicon

I take boron with $Z_1$ = 5 and $M_1$ = 11.009 amu, entering at 50 keV. The target atoms are silicon, with $Z_2$ = 14 and $M_2$ = 28.085 amu. Two parameters of the model are assumed: the density $N$ = 5 × 10²² cm$^{-3}$ and the reduced nuclear stopping $s_0$ = 0.33.

First I check the speed condition: $v/v_0$ = 0.428 at entry, below $Z_1^{2/3}$ = 2.92. The ion only slows down from there, so premise 2 applies along the whole track.

| Quantity | Value |
|---|---|
| Screening length $a$ | 0.0159 nm |
| Energy unit $E_u$ | 8.85 keV |
| Path unit $L_u$ | 31.3 nm |
| Electronic coefficient $k$ | 0.216 |
| Reduced crossover $\epsilon_c$ | 2.33 |
| Crossover energy $E_c$ | 20.6 keV |
| Entry value of $x$ | 1.56 |
| Reduced path length $\rho$ | 8.73 |

The ion enters above the crossover, with an electronic loss of 145 eV/nm against a nuclear loss of 93.3 eV/nm. Its total path length is

$$R=L_u\,\rho,$$

which comes to 273 nm. This bounds the stopping depth from above, because a track cannot reach deeper than its own length.

Setting $x=1$ gives the path still to go at the crossover, $R_c=2L_u(s_0/k^2)(1-\ln2)$, or 136 nm. Electronic loss therefore leads over the first 138 nm of track, and nuclear loss over the rest. Over the whole track the fraction of the entry energy passed directly to nuclei is $F_n$ = 0.510.

For this model of boron in silicon, the crossover lies at **20.6 keV** and the path length from 50 keV is **273 nm**.